Five changes to a Bi-Sb Peltier leg

Lecturer: One n-type leg of Bi-Sb alloy cools a small silicon chip. The hot end sits on a heat sink at Th = 100 K, the cold end is at Tc, and ΔT = Th − Tc. The leg is 5 mm long with a cross-section of 1 mm². For a model of it I assume a Seebeck coefficient of magnitude α = 0.15 mV/K, a resistivity ρ = 1.5 mΩ mm and a thermal conductivity κ = 3 W/(m K).

The question is this. Change one thing at a time: halve the length, raise Th by one tenth, lower κ by one tenth, switch on a chip that dissipates 5 mW, and finally switch it on without readjusting the current. Which way does the cooler respond, and by how much?

Student: Before I predict anything, what are we leaving out?

Lecturer: The state is steady, and α, ρ and κ do not depend on temperature, so there is no Thomson heat. The sides are insulated and the contacts are ideal. The return lead has no Seebeck coefficient, no resistance and no heat conductance. Current I counts as positive when the Peltier effect absorbs heat at the cold end, and Qc is the heat taken from the chip per unit time. With R = ρ × length/area and K = κ × area/length,

Qc = αTcI − I²R/2 − KΔT.

Student: Why half the Joule heat? It is the cold end I care about.

Lecturer: Let x run from 0 at the cold end to L at the hot end. Uniform heating bends the temperature profile into

T(x) = Tc + ΔT x/L + (I²R/K)(x/L)(1 − x/L)/2.

The heat conducted into the cold end is KL times the slope at x = 0, which is KΔT + I²R/2. The other half of the Joule heat leaves at the hot end.

Student: Then more current first helps and later hurts.

Lecturer: Complete the square, with Z = α²/(RK) = α²/(ρκ):

Qc = K(ZTc²/2 − ΔT) − (R/2)(I − αTc/R)².

At given end temperatures the best current is therefore I = αTc/R, and it gives

Qc,max = K(ZTc²/2 − ΔT).

With the chip off, Qc = 0. At fixed Th, Qc,max rises with Tc, so the coldest possible end is where Qc,max vanishes. That means ZTc²/2 + Tc − Th = 0, whose positive root is

Tmin = (s − 1)/Z, with s = √(1 + 2ZTh).

The greatest temperature difference is ΔTmax = Th − Tmin = ZTmin²/2.

Student: And for our leg?

Lecturer: Z = 0.00500 per K, Tmin = 82.8 K and ΔTmax = 17.2 K, at a current of 1.66 A. At the other extreme, ΔT = 0, the cold end is at Th and the greatest cooling power is KZTh²/2 = 15.0 mW. Now predict. First change: half the length.

Student: The shorter leg leaks twice as much heat for the same ΔT. Shouldn't ΔTmax shrink?

Lecturer: Look at what opposes the leak. At the best current, Peltier cooling minus the Joule share is α²Tc²/(2R), and R has halved. Both sides of the balance double, so Tmin stays put. In the formula, length cancels from RK and hence from Z.

Calculation: ΔTmax remains 17.2 K. The cooling power at ΔT = 0 doubles to 30.0 mW, and the current needed to reach Tmin doubles to 3.31 A.

Student: Second change: the sink warms by one tenth, to 110 K. The cold end gets warmer, so the cooler gets worse?

Lecturer: Warmer, yes, but test your "worse". Suppose the cold end rose by as many kelvin as the sink. Conduction would be unchanged, while α²Tc²/(2R) would have grown. There would be cooling to spare, so the cold end settles below that point. It rises by less than the sink does, and ΔTmax grows.

Student: Then by the square, since ΔTmax = ZTmin²/2? A factor 1.1 squared?

Lecturer: The square belongs to Tmin, not to Th. Their ratio is Tmin/Th = 2/(1 + s), which falls as Th rises, so Tmin gains less than one tenth.

Calculation: Tmin rises to 89.8 K and ΔTmax to 20.2 K, a gain of 17.6 %. Your square does hold for the cooling power at ΔT = 0, because there Tc equals Th: it grows by 21.0 %, to 18.1 mW.

Student: Third change: κ falls by one tenth, with α and ρ kept. Z rises by 1/9, so everything rises by 1/9?

Lecturer: Ask where κ enters. At ΔT = 0 no heat is conducted from end to end by a temperature difference, and the cooling power is α²Th²/(2R). It does not contain κ. In KZTh²/2, the smaller K cancels the larger Z.

Student: But ΔTmax must still follow Z.

Lecturer: It follows in sign. With less leakage, the old Tmin leaves cooling to spare, so the end gets colder. But a colder end has a smaller ZTc²/2 than the same Z would give at the old temperature. The gain in ΔTmax is therefore less than 1/9.

Calculation: Tmin drops to 81.5 K and ΔTmax rises to 18.5 K, a gain of 7.63 %. The cooling power at ΔT = 0 stays at 15.0 mW.

Student: Fourth change: the chip now dissipates P = 5 mW. I would write Qc,max = K(ΔTmax − ΔT), with the ΔTmax we found. Then the cold end warms by P/K = 8.33 K.

Lecturer: That treats ZTc²/2 as fixed while Tc moves. A warmer end reduces conduction, which you counted, and also raises α²Tc²/(2R), which you did not. The warming must be smaller than P/K. Subtract the balance at Tmin from the balance at Tc:

Qc,max = K(Tc − Tmin)[1 + Z(Tc + Tmin)/2].

Since Tc − Tmin = ΔTmax − ΔT, your expression lacks the square bracket, which is greater than 1.

Student: How do I get Tc without guessing?

Lecturer: Set Qc,max = P. The quadratic is the old one with Th replaced by Th + P/K:

Tc = (√(1 + 2Z(Th + P/K)) − 1)/Z.

Calculation: Tc = 88.7 K, which is 5.83 K above Tmin. The best current is now αTc/R = 1.77 A.

Student: And if nobody touches the current knob?

Lecturer: That is the fifth change. Predict the sign first.

Student: The old current is no longer the best one, so at the Tc you just found it pumps less than P. The end must warm further.

Lecturer: Right. For the size, hold I at αTmin/R. Then Qc is linear in Tc with slope K + αI = K(1 + ZTmin) = Ks, so the warming is P/(Ks).

Calculation: the cold end warms by 5.89 K instead of 5.83 K. Leaving the knob alone costs 0.060 K in this model.